Dear colleague,

Your GaN:Mg pair band reads 3.27 eV at a delay of 10⁻⁵ s after the flash. How do its photon energy and intensity respond if

1. the Mg density doubles,
2. the delay grows to 10⁻⁴ s,
3. the donor radius $a$ is multiplied by 1.1?

Everything else stays fixed each time.

**Model.** The flash leaves electrons on a few donors. They sit among randomly placed neutral Mg acceptors of density $N$, which far outnumber them. Each electron stays put until it recombines radiatively, at the rate $W(r)=W_0e^{-2r/a}$ for an acceptor at distance $r$. Averaging over acceptor positions gives the surviving fraction

$$Q(t)=\exp\left[4\pi N\int_0^\infty\left(e^{-W(r)t}-1\right)r^2\,dr\right].$$

Integrate by parts and put $u=W(r)t$. For $W_0t\gg1$ the upper limit $u=W_0t$ may be replaced by infinity, so that

$$Q=e^{-BM},\quad B=\frac{\pi}{6}Na^3,\quad M=\int_0^\infty(\ln W_0t-\ln u)^3e^{-u}\,du=\ell^3+\frac{\pi^2}{2}\ell+2\zeta(3),$$

with $\ell=\ln(W_0t)+\gamma$ and $\gamma$ Euler's constant. The leading term of $M$ is $\ln^3(W_0t)$. The intensity per initially loaded donor is

$$I=-\frac{dQ}{dt}=\frac{B}{t}\left(3\ell^2+\frac{\pi^2}{2}\right)Q.$$

At delay $t$, the factor $We^{-Wt}$ peaks at $Wt=1$, hence at $r_t=(a/2)\ln(W_0t)$. I assign your reading to pairs at this distance. Their photon energy is

$$E=E_g-E_A-E_D+\frac{e^2}{4\pi\varepsilon_0\varepsilon r_t},$$

where $E_A$ and $E_D$ are the binding energies and $\varepsilon$ is the static dielectric constant.

**Reasoning first.**

1. Doubling $N$ leaves $r_t$, and so $E$, unchanged. Each surviving electron has twice the partners, but $Q$ becomes $Q^2$. The intensity ratio is therefore $2Q$: brighter early, dimmer once $Q<1/2$.
2. Waiting moves $r_t$ outward and weakens the Coulomb term: a red shift. In $tI$, the bracket rises while $Q$ falls. These opposing trends keep the decay near $1/t$ around the maximum of $tI$.
3. A larger $a$ also moves $r_t$ outward: a red shift again. With $q$ the factor on $a$, $B$ grows by $q^3$, so the intensity ratio is $q^3Q^{q^3-1}$. This is a gain while $Q>q^{-3/(q^3-1)}$, here 0.422.

**Then numbers.** I assume $N=$ 10¹⁷ cm⁻³, $a=$ 2.5 nm and $W_0=$ 10⁸ s⁻¹. For $\varepsilon$ I use the compiled GaN value along c at 300 K, 10.4 (Ioffe Institute), as isotropic. At the first delay $Q=$ 0.687 and $r_t=$ 8.63 nm, with a Coulomb term of 16.0 meV.

| Change | Energy shift (meV) | Intensity ratio |
|---|---|---|
| $N$ doubled | 0 | 1.37 |
| later delay | −4.01 | 0.110 |
| larger $a$ | −1.46 | 1.18 |

Doubling $N$ thus brightens the band at first. The two decay curves cross at 6.02 × 10⁻⁵ s, and at the later delay the ratio is 0.891.

Waiting moves the band to 3.266 eV. The mean decay exponent over that decade is 0.960, close to 1.

A delay scan thus shifts the band, whereas a change of Mg density alone changes its intensity and leaves $E$ at a given delay untouched.